# Mean corner loss in marching-squares extraction

A convex right-angled corner with sides parallel to the grid loses, on average over its position in a cell of side $h$, the area

$$\langle A\rangle=\frac{h^2}{8}$$

when marching squares draws its contour from exact edge crossings. The derivation below treats one corner first and then adds the four corners of a rectangular fin. It also shows how the mean changes when the crossings are interpolated from a signed distance.

## 1. Premises and conventions

1. The grid is square, with nodes at $(ih,jh)$ for integer $i,j$. A cell is a square with four neighbouring nodes as its vertices.
2. The true shape has straight sides parallel to the grid lines and right-angled corners. A corner is convex if the material fills one quadrant around it, and concave if the material fills three.
3. Marching squares knows which nodes lie in the material. It marks one crossing on each cell edge whose end nodes differ, and joins the two crossings in a cell by a straight segment.
4. Each crossing lies exactly where the true boundary cuts the edge. Section 7 replaces this premise.
5. The corner position is uniformly distributed over its cell. Its two coordinates are then independent, and each is uniform on $(0,h)$.
6. No other part of the boundary enters the cell that holds the corner.

Positions exactly on a grid line have probability zero under premise 5 and are left out. The removed area $A$ is the true material area minus the extracted material area, so a positive $A$ means lost material.

## 2. The cell that holds the corner

Put the origin at the lower left node of the cell and let the material fill the quadrant to the lower left of the corner $(a,b)$:

$$\{X\le a,\;Y\le b\},\qquad 0<a<h,\quad 0<b<h .$$

The four nodes are classified as follows.

- $(0,0)$ satisfies both inequalities and lies in the material.
- $(h,0)$ violates $X\le a$ and lies outside.
- $(0,h)$ violates $Y\le b$ and lies outside.
- $(h,h)$ violates both and lies outside.

Two cell edges therefore have differing end nodes: the bottom edge and the left edge. The true boundary cuts the bottom edge at $(a,0)$, on the vertical side of the shape, and the left edge at $(0,b)$, on the horizontal side. By premise 4 these are the two crossings, and the extracted contour in this cell is the segment

$$Y=b\left(1-\frac{X}{a}\right),\qquad 0\le X\le a .$$

Inside the cell the true material is the rectangle $0\le X\le a$, $0\le Y\le b$. The segment joins two vertices of this rectangle and is its diagonal. The extracted material is the triangle below the diagonal, so material is removed and none is added. The removed area is

$$A(a,b)=\int_0^a\left[b-b\left(1-\frac{X}{a}\right)\right]\mathrm dX
=\frac{b}{a}\int_0^a X\,\mathrm dX=\frac{ab}{2}.$$

The lost region is the triangle with vertices $(a,0)$, $(a,b)$ and $(0,b)$. The true corner is one of its vertices.

## 3. The mean over positions

By premise 5 the probability density of $(a,b)$ is $1/h^2$ on the square. Hence

$$\langle A\rangle=\frac{1}{h^2}\int_0^h\!\!\int_0^h\frac{ab}{2}\,\mathrm da\,\mathrm db
=\frac{1}{2h^2}\left(\frac{h^2}{2}\right)^2=\frac{h^2}{8}.$$

The other three orientations follow by reflecting the cell. In general, $a$ and $b$ are the horizontal and vertical lengths of the material rectangle inside the cell. A reflection replaces a coordinate $x$ by $h-x$, which is uniform on $(0,h)$ whenever $x$ is. The mean is therefore the same for all four orientations.

The second moment gives the spread:

$$\langle A^2\rangle=\frac14\langle a^2\rangle\langle b^2\rangle=\frac14\left(\frac{h^2}{3}\right)^2=\frac{h^4}{36},$$

$$\sigma_A=\sqrt{\frac{h^4}{36}-\frac{h^4}{64}}=\frac{\sqrt7}{24}\,h^2 .$$

The ratio of standard deviation to mean is $\sqrt7/3$, or 0.882, independent of $h$. Refining the grid reduces the mean loss as $h^2$ but leaves this relative spread unchanged.

The full distribution follows from $u=a/h$ and $v=b/h$, which are independent and uniform on $(0,1)$. For $0<z<1$ and fixed $u$, the condition $uv\le z$ holds with probability 1 if $u\le z$, and with probability $z/u$ otherwise. Therefore

$$P(uv\le z)=z+\int_z^1\frac{z}{u}\,\mathrm du=z-z\ln z .$$

The loss is $A=h^2uv/2$, so $A$ lies below its mean when $uv<1/4$. This has probability $(1+\ln4)/4$, or 0.597. More than half of all positions thus lose less than the mean.

## 4. Straight sides and concave corners

Consider a cell crossed by one vertical side and holding no corner. Its two nodes on the material side are inside and the other two are outside. The exact crossings lie on the bottom and top edges, at the same horizontal coordinate. The segment between them coincides with the true side, so the removed area is zero. Exchanging the axes gives the same result for a horizontal side. Cells without any boundary are wholly inside or wholly outside and also contribute nothing. All the area error therefore comes from cells that hold corners.

At a concave corner the void fills one quadrant. Section 2 applies with void and material exchanged: the extracted void is too small by $ab/2$, where $a$ and $b$ are now the lengths of the void rectangle inside the cell. The material gains this area, and

$$\langle A\rangle_{\text{concave}}=-\frac{h^2}{8}.$$

Means add even when corner positions are correlated. For a shape with $N_+$ convex and $N_-$ concave corners, each uniformly placed in its own cell, the mean removed area is

$$\langle A_{\text{tot}}\rangle=(N_+-N_-)\frac{h^2}{8}.$$

A fin that rises from a flat substrate surface has two convex corners at the top and two concave corners at the foot. Its mean net area error vanishes, while the mean loss at the two top corners is still $h^2/4$.

## 5. All four corners of a rectangle

Now take a free-standing rectangular cross-section of width $W\ge h$ and height $H\ge h$, with its lower left corner uniformly distributed over a cell. Two parallel sides are then at least $h$ apart and cannot both run through the interior of one cell. Each corner consequently has its own cell, as premise 6 demands.

The other corners are shifted from the first by fixed amounts. A fixed shift, taken modulo $h$, keeps a uniform distribution uniform. Each corner therefore satisfies premise 5, and with $N_+=4$ and $N_-=0$

$$\langle A_{\text{tot}}\rangle=\frac{h^2}{2}.$$

The corners share coordinates, so their losses are not independent. The exact sum for one placement shows the effect. Let $a_L$ be the distance from the left side of the rectangle to the next grid line inside it, and $a_R$ the corresponding distance from the right side. Define $b_B$ and $b_T$ likewise for the bottom and top sides. By Section 2 the four losses are half the products of one horizontal and one vertical distance:

$$A_{\text{tot}}=\frac{a_Lb_B+a_Rb_B+a_Lb_T+a_Rb_T}{2}
=\frac{(a_L+a_R)(b_B+b_T)}{2}.$$

## 6. The possible values of the total loss

Write $S_x=a_L+a_R$. The grid lines that define $a_L$ and $a_R$ are a whole number $n$ of cells apart, so $W=S_x+nh$. Let $r_x$ be the remainder of $W$ on division by $h$, with $0\le r_x<h$. Then $S_x$ differs from $r_x$ by a multiple of $h$. Since $0<S_x<2h$, two values are possible:

- If $a_L<r_x$, then $S_x=r_x$. The other value, $r_x+h$, would require $a_R=r_x+h-a_L>h$.
- If $a_L>r_x$, then $S_x=r_x+h$. The other value, $r_x$, would require $a_R=r_x-a_L<0$.

Because $a_L$ is uniform on $(0,h)$, the first case has probability $r_x/h$ and the second $1-r_x/h$. The mean is

$$\langle S_x\rangle=\frac{r_x}{h}\,r_x+\left(1-\frac{r_x}{h}\right)(r_x+h)=h,$$

and the second moment is

$$\langle S_x^2\rangle=\frac{r_x}{h}\,r_x^2+\left(1-\frac{r_x}{h}\right)(r_x+h)^2=h^2+r_x(h-r_x).$$

The vertical sum $S_y=b_B+b_T$ obeys the same formulas with the remainder $r_y$ of $H$. The horizontal and vertical offsets are independent, so

$$\langle A_{\text{tot}}\rangle=\frac{\langle S_x\rangle\langle S_y\rangle}{2}=\frac{h^2}{2},$$

which confirms the sum of the four separate means. The standard deviation is

$$\sigma_{\text{tot}}=\frac12\sqrt{\left[h^2+r_x(h-r_x)\right]\left[h^2+r_y(h-r_y)\right]-h^4}.$$

If $W$ and $H$ are both whole multiples of $h$, both remainders vanish and $\sigma_{\text{tot}}=0$. The total loss is then $h^2/2$ for every placement off the grid lines, although the individual corner losses still vary.

## 7. Crossings interpolated from a signed distance

Premise 4 concerns the crossings, and a correct signed distance at the nodes does not guarantee it. Let $\phi$ be the distance to the true boundary, negative in the material and positive outside. Linear interpolation between an inside node and an outside node puts the crossing at the fraction

$$\frac{|\phi_{\text{in}}|}{|\phi_{\text{in}}|+\phi_{\text{out}}}$$

of the edge, measured from the inside node.

Take the quadrant of Section 2, extended without limit to the left and downwards, and let $b<a$. The node $(0,0)$ has $|\phi|=\min(a,b)=b$. The outside nodes $(h,0)$ and $(0,h)$ have $\phi=h-a$ and $\phi=h-b$. The crossing on the left edge lies at height $b$ and is exact. The crossing on the bottom edge lies at

$$\xi=\frac{hb}{h+b-a},\qquad a-\xi=\frac{(a-b)(h-a)}{h+b-a}>0,$$

and is displaced into the material.

All other crossings are exact. In a row $k\ge1$ cells lower, the inside node next to the vertical side has $|\phi|=\min(a,b+kh)=a$, and its outside neighbour has $\phi=h-a$. In a column $k\ge1$ cells further left, the inside node next to the horizontal side has $|\phi|=\min(a+kh,b)=b$, and its outside neighbour has $\phi=h-b$. Both pairs give the true crossing.

The displaced crossing affects two cells. In the corner cell the extracted triangle has area $\xi b/2$. In the cell below, a triangle of base $a-\xi$ and height $h$ is lost. The total loss is

$$A_\phi=ab-\frac{\xi b}{2}+\frac{h(a-\xi)}{2}.$$

To average it, use $u=a/h$ and $v=b/h$ and substitute

$$m=1+v-u,\qquad t=\frac{\xi}{h}=\frac{v}{m},\qquad v=mt,\qquad u=1-m+mt .$$

The region $0<v<u<1$ becomes the unit square $0<m<1$, $0<t<1$, and the area element becomes $\mathrm du\,\mathrm dv=m\,\mathrm dm\,\mathrm dt$. The loss becomes

$$\frac{A_\phi}{h^2}=m(1-m)t+m^2t^2-\frac{mt^2}{2}+\frac{(1-m)(1-t)}{2}.$$

The half of the cell with $a<b$ contributes equally by exchange of the axes. Therefore

$$\frac{\langle A_\phi\rangle}{h^2}=2\int_0^1\!\!\int_0^1 m\,\frac{A_\phi}{h^2}\,\mathrm dm\,\mathrm dt
=2\left(\frac1{24}+\frac1{12}-\frac1{18}+\frac1{24}\right)=\frac29 .$$

The interpolated signed distance thus raises the mean loss per convex corner from $h^2/8$ to $2h^2/9$, a factor of $16/9$. The order in $h$ is unchanged.

## 8. Numerical illustration: a rectangular Si fin

Take a free-standing rectangular Si fin cross-section with $W=$ 7.4 nm and $H=$ 40.3 nm on a grid with $h=$ 1 nm. The crossings are exact and the placement is uniformly random. Both dimensions exceed $h$, so Sections 5 and 6 apply. The loss depends on the geometry alone, and no material constant of silicon enters.

The mean loss per corner is $h^2/8=$ 0.125 nm², and the mean for all four corners is $h^2/2=$ 0.500 nm². Relative to the true area $WH=$ 298.2 nm², the mean deficit is 0.168 %.

The remainders are $r_x=$ 0.400 nm and $r_y=$ 0.300 nm. The total loss then takes one of four values:

| $S_x$ (nm) | $S_y$ (nm) | Probability | Removed area (nm²) |
|---:|---:|---:|---:|
| 0.400 | 0.300 | 0.120 | 0.0600 |
| 0.400 | 1.30 | 0.280 | 0.260 |
| 1.40 | 0.300 | 0.180 | 0.210 |
| 1.40 | 1.30 | 0.420 | 0.910 |

Weighting the last column by the probabilities returns the mean of 0.500 nm². The standard deviation is 0.354 nm².

As a single placement, put the lower left corner 0.25 nm to the right of a grid line and 0.8 nm above one. The distances to the inner grid lines are $a_L=$ 0.750 nm, $a_R=$ 0.650 nm, $b_B=$ 0.200 nm and $b_T=$ 0.100 nm. The four corner triangles add up to 0.210 nm², the value in the third row of the table.